\section*{Question}

I am modelling strained wurtzite GaAs nanowires, but my deformation potentials $b$ and $d$ belong to zinc blende. When I rotate the cubic strain matrix to $z\parallel[111]$, it contains couplings that have no place in the wurtzite matrix. How do I get $D_1,\dots,D_6$, and can a small example show which relations hold?

\section*{Answer}

Three $p$-like states $X,Y,Z$ at the zone centre suffice. Rotate their cubic strain matrix, then average it over a half-turn about $z$. The average has the wurtzite form and fixes all six constants.

\textbf{Conventions.} Energies are electron energies, shears are tensor components, and terms are linear in strain. Crystal-field and spin-orbit terms are set aside, so the levels below belong to the strain matrix alone. In the wurtzite frame, with $\varepsilon_\perp=\varepsilon_{xx}+\varepsilon_{yy}$,
\begin{equation}
\begin{aligned}
H_{ZZ}&=D_1\varepsilon_{zz}+D_2\varepsilon_\perp,\\
H_{XX},H_{YY}&=(D_1+D_3)\varepsilon_{zz}+(D_2+D_4)\varepsilon_\perp\pm D_5(\varepsilon_{xx}-\varepsilon_{yy}),\\
H_{XY}&=2D_5\varepsilon_{xy},\quad H_{XZ}=\sqrt2D_6\varepsilon_{xz},\quad H_{YZ}=\sqrt2D_6\varepsilon_{yz}.
\end{aligned}
\label{hex}
\end{equation}
For $u_\pm=\mp(X\pm iY)/\sqrt2$ this means $\langle u_+|H|u_-\rangle=-D_5(\varepsilon_{xx}-\varepsilon_{yy}-2i\varepsilon_{xy})$ and $\langle u_+|H|Z\rangle=-D_6(\varepsilon_{xz}-i\varepsilon_{yz})$.

\textbf{Rotation.} On the cubic axes, the diagonal elements are $a_v\,\mathrm{tr}\,\varepsilon+b(3\varepsilon_{ii}-\mathrm{tr}\,\varepsilon)$ and the off-diagonal ones are $\sqrt3\,d\,\varepsilon_{ij}$. If $\mathbf n^{(c)}$ are the unit vectors of the cubic axes, then in any frame
\begin{equation}
H_{ij}=\sqrt3\,d\,\varepsilon_{ij}+(a_v-b)\,\delta_{ij}\,\mathrm{tr}\,\varepsilon
+(3b-\sqrt3\,d)\sum_{c,k,l}n^{(c)}_in^{(c)}_jn^{(c)}_kn^{(c)}_l\,\varepsilon_{kl}.
\label{cubic}
\end{equation}
Take $x\parallel[11\bar2]$, $y\parallel[\bar110]$, $z\parallel[111]$. The sums over the three axes are
\begin{equation}
\begin{gathered}
\sum n_z^4=\sum n_x^2n_z^2=\sum n_y^2n_z^2=\tfrac13,\qquad
\sum n_x^4=\sum n_y^4=\tfrac12,\\
\sum n_x^2n_y^2=\tfrac16,\qquad
\sum n_xn_y^2n_z=-\sum n_x^3n_z=\tfrac1{3\sqrt2},
\end{gathered}
\end{equation}
and the other fourth-order sums vanish.

The last pair produces your extra couplings. With $t=(b-d/\sqrt3)/\sqrt2$, they form the matrix
\begin{equation}
W=t\begin{pmatrix}
-2\varepsilon_{xz}&2\varepsilon_{yz}&\varepsilon_{yy}-\varepsilon_{xx}\\
2\varepsilon_{yz}&2\varepsilon_{xz}&2\varepsilon_{xy}\\
\varepsilon_{yy}-\varepsilon_{xx}&2\varepsilon_{xy}&0
\end{pmatrix}.
\label{w}
\end{equation}
A half-turn about $z$, applied to states and strain together, reverses $W$ and preserves the rest. The wurtzite point group $C_{6v}$ contains this half-turn. The quasi-cubic premise is that the wurtzite constants equal those of the half-turn average, in which $W$ cancels.

\textbf{Result.} Comparing the average with \eqref{hex} gives
\begin{equation}
\begin{aligned}
D_1&=a_v+\frac{2d}{\sqrt3},&D_2&=a_v-\frac d{\sqrt3},&D_3&=-\sqrt3\,d,\\
D_4&=\frac{\sqrt3\,d}{2},&D_5&=\frac b2+\frac d{\sqrt3},&D_6&=\sqrt2\left(b+\frac d{2\sqrt3}\right).
\end{aligned}
\label{dd}
\end{equation}
Eliminating $a_v,b,d$ leaves
\begin{equation}
D_1-D_2=-D_3=2D_4,\qquad D_3+4D_5=\sqrt2\,D_6.
\label{rules}
\end{equation}

\textbf{Numbers.} For a model crystal, assume $a_v=-1$ eV, $b=-2$ eV and $d=-5$ eV. Equation \eqref{dd} gives, in eV:
\begin{center}
\begin{tabular}{cccccc}
$D_1$&$D_2$&$D_3$&$D_4$&$D_5$&$D_6$\\ \hline
−6.77&1.89&8.66&−4.33&−3.89&−4.87
\end{tabular}
\end{center}
The first chain in \eqref{rules} has the common value −8.66 eV. Both sides of the second relation equal −6.89 eV.

Now stretch the model wire by an assumed $\varepsilon_{zz}=0.5\,\%$, with an assumed $\varepsilon_{xx}=\varepsilon_{yy}=-0.15\,\%$. Here $W=0$, so the rotated cubic matrix and the wurtzite matrix agree without averaging:
\begin{equation}
\begin{aligned}
E_Z&=D_1\varepsilon_{zz}+2D_2\varepsilon_{xx},\\
E_{X,Y}&=(D_1+D_3)\varepsilon_{zz}+2(D_2+D_4)\varepsilon_{xx},\\
E_Z-E_{X,Y}&=\sqrt3\,d\,(\varepsilon_{zz}-\varepsilon_{xx}).
\end{aligned}
\end{equation}
The levels are $E_Z=-39.5$ meV and $E_{X,Y}=16.8$ meV. The $Z$ state lies lower because $d<0$ and $\varepsilon_{zz}>\varepsilon_{xx}$.

Two shears, each with an assumed size $e=0.5\,\%$, show what averaging changes. All components not named are zero.

\emph{In-plane shear}, $\varepsilon_{xx}=-\varepsilon_{yy}=e$:
\begin{equation}
\begin{aligned}
\text{wurtzite:}\quad&2D_5e,\;0,\;-2D_5e,\\
\text{one cubic orientation:}\quad&-2D_5e,\;\left(D_5\pm\sqrt{D_5^2+4t^2}\right)e.
\end{aligned}
\end{equation}

\emph{Tilt shear}, $\varepsilon_{xz}=\varepsilon_{zx}=e$:
\begin{equation}
\begin{aligned}
\text{wurtzite:}\quad&\sqrt2D_6e,\;0,\;-\sqrt2D_6e,\\
\text{one cubic orientation:}\quad&2te,\;\left(-t\pm\sqrt{t^2+2D_6^2}\right)e.
\end{aligned}
\end{equation}

In meV, from lowest to highest:
\begin{center}
\begin{tabular}{lccc}
Matrix and shear&lowest&middle&highest\\ \hline
Wurtzite, in-plane&−38.9&0&38.9\\
Cubic, in-plane&−39.9&0.987&38.9\\
Wurtzite, tilt&−34.4&0&34.4\\
Cubic, tilt&−37.7&6.27&31.4
\end{tabular}
\end{center}

The wurtzite rows reproduce \eqref{dd}; the cubic rows differ through $W$. If $d=\sqrt3\,b$, then $t=0$ and the two matrices coincide for every strain.

For your wires, $b$ and $d$ determine $D_3$ to $D_6$ and the difference $D_1-D_2$. To obtain $D_1$ and $D_2$ separately, you also need $a_v$.